# An odd fermion chain with gain and loss at its centre: test program

```python
"""Central gain and loss on an odd free-fermion chain: non-unique steady states.

Result under test: for L = 2m-1 sites with uniform hopping J and jump operators
sqrt(gain) c_m^dagger, sqrt(loss) c_m at the centre m only, exactly (L-1)/2
reflection-odd modes are undamped and their occupations are conserved.
G_ij = <c_j^dagger c_i>; W = -i h/hbar - (gain+loss)/2 P_m; f = gain/(gain+loss).
Amplitude rates are -Re(eigenvalues of W). Many-body tests use J = hbar = 1.
"""
from itertools import product
from math import gcd
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, svdvals
from scipy.optimize import brentq


def chain(length, hop, onsite=0.0):
    return (onsite * np.eye(length)
            - hop * (np.eye(length, k=1) + np.eye(length, k=-1)))


def amplitude_rates(h, site_rates):
    """Sorted damping rates; h is an angular-frequency matrix."""
    return np.sort(-np.linalg.eigvals(-1j * h - np.diag(site_rates) / 2).real)


def sine_modes(length):
    j = np.arange(1, length + 1)
    return np.sqrt(2 / (length + 1)) * np.sin(np.pi * np.outer(j, j) / (length + 1))


# ---- Number of undamped modes for a contact at any site of any short chain
for length in range(2, 13):
    for site in range(1, length + 1):
        local = np.zeros(length)
        local[site - 1] = 1.3
        found = np.sum(amplitude_rates(chain(length, 1.0), local) < 1e-9)
        assert found == gcd(site, length + 1) - 1

# ---- Full many-body Liouvillian for five sites
n5, gain5, loss5, onsite5 = 5, 0.5, 1.1, 0.3
f5 = gain5 / (gain5 + loss5)
lower, sign = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.])
c = []
for j in range(n5):
    op = np.eye(1)
    for i in range(n5):
        op = np.kron(op, sign if i < j else lower if i == j else np.eye(2))
    c.append(op)
dim = 2 ** n5
one = np.eye(dim)
jumps = [np.sqrt(gain5) * c[2].T, np.sqrt(loss5) * c[2]]


def many_body_h(onsite, interaction=0.0):
    h = chain(n5, 1.0, onsite)
    total = sum(h[i, j] * c[i].T @ c[j] for i in range(n5) for j in range(n5))
    for i in range(n5 - 1):
        total = total + interaction * c[i].T @ c[i] @ c[i + 1].T @ c[i + 1]
    return total


def apply_liouvillian(ham, rho):
    out = -1j * (ham @ rho - rho @ ham)
    for jump in jumps:
        nn = jump.T @ jump
        out = out + jump @ rho @ jump.T - (nn @ rho + rho @ nn) / 2
    return out


def liouvillian_matrix(ham):
    out = -1j * (np.kron(ham, one) - np.kron(one, ham.T))
    for jump in jumps:
        nn = jump.T @ jump
        out = out + np.kron(jump, jump) - (np.kron(nn, one) + np.kron(one, nn.T)) / 2
    return out


ham5 = many_body_h(onsite5)

# Equation of motion of G, checked on a random many-body density matrix
rng = np.random.default_rng(4)
raw = rng.normal(size=(dim, dim)) + 1j * rng.normal(size=(dim, dim))
rho = raw @ raw.conj().T
rho /= np.trace(rho)
drho = apply_liouvillian(ham5, rho)
bilinear = lambda r: np.array([[np.trace(c[j].T @ c[i] @ r) for j in range(n5)]
                               for i in range(n5)])
centre5 = np.diag([0., 0., 1., 0., 0.])
w5 = -1j * chain(n5, 1.0, onsite5) - (gain5 + loss5) / 2 * centre5
g5 = bilinear(rho)
assert np.allclose(bilinear(drho), w5 @ g5 + g5 @ w5.conj().T + gain5 * centre5,
                   atol=1e-11)

# Product steady states, one for each occupation pattern of the odd modes
modes5 = sine_modes(n5)
d = [sum(modes5[j, k] * c[j] for j in range(n5)) for k in range(n5)]
number = [x.T @ x for x in d]
rho_even = one
parity_even = one
for k in (0, 2, 4):
    rho_even = rho_even @ (f5 * number[k] + (1 - f5) * (one - number[k]))
    parity_even = parity_even @ (one - 2 * number[k])
for occupied in product((0, 1), repeat=2):
    state = rho_even
    for k, filled in zip((1, 3), occupied):
        state = state @ (number[k] if filled else one - number[k])
    assert abs(np.trace(state) - 1) < 1e-11
    assert np.max(abs(apply_liouvillian(ham5, state))) < 1e-11

# Parity-dressed odd operators commute with the even sector and only rotate
odd_energy = {k: onsite5 - 2 * np.cos(np.pi * (k + 1) / (n5 + 1)) for k in (1, 3)}
for k in (1, 3):
    dressed = d[k] @ parity_even
    assert all(np.allclose(dressed @ d[q], d[q] @ dressed) for q in (0, 2, 4))
    x = dressed @ rho_even
    assert np.allclose(apply_liouvillian(ham5, x), 1j * odd_energy[k] * x, atol=1e-11)


def predicted_nullity(onsite):
    levels = [onsite - 2 * np.cos(np.pi * k / (n5 + 1)) for k in (2, 4)]
    sums = [np.dot(occ, levels) for occ in product((0, 1), repeat=2)]
    return sum(abs(a - b) < 1e-9 for a in sums for b in sums)


spectrum = np.linalg.eigvals(liouvillian_matrix(ham5))
imaginary_axis = int(np.sum(abs(spectrum.real) < 1e-8))
null_generic = int(np.sum(abs(spectrum) < 1e-8))
null_zero = int(np.sum(svdvals(liouvillian_matrix(many_body_h(0.0))) < 1e-9))
assert imaginary_axis == 4 ** ((n5 - 1) // 2)
assert null_generic == predicted_nullity(onsite5)
assert null_zero == predicted_nullity(0.0)

# Interaction: reflection remains a symmetry of H and of both jumps
ham_int = many_body_h(onsite5, 0.8)
reflection = (one - 2 * number[1]) @ (one - 2 * number[3])
assert np.allclose(reflection @ ham_int, ham_int @ reflection)
assert all(np.allclose(reflection @ a, a @ reflection) for a in jumps)
assert not np.allclose(number[1] @ ham_int, ham_int @ number[1])
null_int = int(np.sum(svdvals(liouvillian_matrix(ham_int)) < 1e-9))
assert null_int >= 2

# ---- Worked example, rates in 1/s
L, m = 7, 4
hop_hz, gain, loss = 100.0, 200.0, 600.0
J = const.h * hop_hz
w_hop = J / const.hbar
gamma = gain + loss
f = gain / gamma
h = chain(L, w_hop)
centre = np.zeros(L)
centre[m - 1] = 1
rates = amplitude_rates(h, gamma * centre)
undamped = int(np.sum(rates < 1e-8))
damped = rates[undamped:]
assert undamped == (L - 1) // 2
assert np.isclose(damped.sum(), gamma / 2)
weak = amplitude_rates(h, 1.0 * centre)[undamped:]
assert np.allclose(weak, 1.0 / (L + 1), rtol=1e-3)

# Folding into antisymmetric and symmetric chains
fold_odd = np.zeros((L, m - 1))
fold_even = np.zeros((L, m))
for j in range(m - 1):
    fold_odd[[j, L - 1 - j], j] = np.array([1, -1]) / np.sqrt(2)
    fold_even[[j, L - 1 - j], j] = 1 / np.sqrt(2)
fold_even[m - 1, m - 1] = 1
even_chain = chain(m, w_hop)
even_chain[m - 2, m - 1] *= np.sqrt(2)
even_chain[m - 1, m - 2] *= np.sqrt(2)
assert np.allclose(fold_odd.T @ h @ fold_odd, chain(m - 1, w_hop))
assert np.allclose(fold_even.T @ h @ fold_even, even_chain)
assert np.allclose(fold_odd.T @ h @ fold_even, 0)

# Time evolution from the equation of motion of G
W = -1j * h - gamma / 2 * np.diag(centre)
generator = np.zeros((L * L + 1, L * L + 1), complex)
generator[:-1, :-1] = np.kron(W, np.eye(L)) + np.kron(np.eye(L), W.conj())
generator[:-1, -1] = gain * np.diag(centre).ravel()


def evolve(g_start, time):
    vector = np.append(g_start.ravel(), 1.0)
    return (expm(generator * time) @ vector)[:-1].reshape(L, L)


period = np.sqrt(2) * np.pi / w_hop
t_late = np.ceil(30 / damped[0] / period) * period
late_empty = np.diag(evolve(np.zeros((L, L)), t_late)).real
late_full = np.diag(evolve(np.eye(L), t_late)).real
off_centre = np.arange(L) != m - 1
assert np.allclose(late_empty[off_centre], f / 2, atol=1e-7)
assert np.allclose(late_full[off_centre], (1 + f) / 2, atol=1e-7)
assert np.allclose([late_empty[m - 1], late_full[m - 1]], f, atol=1e-7)
single = np.zeros((L, L))
single[0, 0] = 1
oscillation = []
for fraction in (0.0, 0.2, 0.5):
    time = t_late + fraction * period
    g = evolve(single, time)
    oscillation.append(g[0, 0].real)
    formula = f / 2 + np.cos(w_hop * time / np.sqrt(2)) ** 4 / 4
    assert abs(g[0, 0].real - formula) < 1e-7
late_single = np.trace(g).real
for g_start, final in ((np.zeros((L, L)), late_empty.sum()),
                       (np.eye(L), late_full.sum()), (single, late_single)):
    odd_number = np.trace(fold_odd.T @ g_start @ fold_odd)
    assert abs(final - odd_number - f * (L + 1) / 2) < 1e-6

# ---- Neglected effects for potassium-40 in a lattice of 532 nm spacing
mass, spacing, tilt = 39.96 * const.atomic_mass, 532e-9, 1e-3
position = np.arange(L) - (m - 1)
force = mass * const.g * spacing * np.sin(tilt) / const.hbar
tilt_rates = amplitude_rates(h + force * np.diag(position), gamma * centre)[:undamped]
double = amplitude_rates(h + 2 * force * np.diag(position), gamma * centre)[:undamped]
assert np.all(tilt_rates > 1e-6)
assert np.allclose(double / tilt_rates, 4, rtol=0.03)

spill = 0.01
site_rates = gamma * centre
site_rates[[m - 2, m]] = spill * gamma
spill_rates = amplitude_rates(h, site_rates)[:undamped]
phi = sine_modes(L)
first_order = np.sort([spill * gamma / 2 * (phi[m - 2, k - 1] ** 2 + phi[m, k - 1] ** 2)
                       for k in range(2, L, 2)])
assert np.allclose(spill_rates, first_order, rtol=0.01)

recoil_hz = const.h / (8 * mass * spacing ** 2)
q_grid = -1 + (np.arange(64) + 0.5) / 32
plane = np.arange(-7, 8)


def bands(depth):
    coupling = -depth / 4 * (np.eye(15, k=1) + np.eye(15, k=-1))
    return np.array([np.linalg.eigvalsh(np.diag((2 * plane + q) ** 2) + coupling)[:2]
                     for q in q_grid])


def tunnelling(depth, distance):
    return -np.mean(bands(depth)[:, 0] * np.cos(np.pi * distance * q_grid))


depth = brentq(lambda v: tunnelling(v, 1) - hop_hz / recoil_hz, 2, 25)
band = bands(depth)
gap_hz = (band[:, 1].min() - band[:, 0].max()) * recoil_hz
hop2_hz = tunnelling(depth, 2) * recoil_hz
second = -2 * np.pi * hop2_hz * (np.eye(L, k=2) + np.eye(L, k=-2))
trap = 0.05 * w_hop * np.diag(position ** 2)
for symmetric_change in (second, trap, second + trap):
    changed = amplitude_rates(h + symmetric_change, gamma * centre)
    assert np.sum(changed < 1e-8) == undamped

# ---- Output
show = lambda values, digits=4: ", ".join(f"{v:.{digits}f}" for v in values)
print("FIVE-SITE MANY-BODY TEST (J = hbar = 1)")
print(f"gain, loss, on-site energy: {gain5}, {loss5}, {onsite5}")
print(f"eigenvalues on imaginary axis: {imaginary_axis}")
print(f"zero eigenvalues, on-site energy {onsite5}: {null_generic}")
print(f"zero eigenvalues, on-site energy 0: {null_zero}")
print(f"zero eigenvalues with interaction 0.8: {null_int}")
print("WORKED EXAMPLE")
print(f"sites L = {L}, central site m = {m}")
print(f"J/h = {hop_hz:.1f} Hz, J = {J:.4e} J, J/hbar = {w_hop:.2f} 1/s")
print(f"gain = {gain:.1f} 1/s, loss = {loss:.1f} 1/s, sum = {gamma:.1f} 1/s")
print(f"filling f = {f:.4f}")
print(f"undamped modes: {undamped}, damped modes: {len(damped)}")
print(f"odd-mode energies/h (Hz): "
      f"{show(np.linalg.eigvalsh(fold_odd.T @ h @ fold_odd) / (2 * np.pi) + 0.0, 2)}")
print(f"damped amplitude rates (1/s): {show(damped, 2)}")
print(f"sum of amplitude rates = {damped.sum():.2f} 1/s")
print(f"weak-damping estimate gamma/(L+1) = {gamma / (L + 1):.2f} 1/s")
print(f"slowest damped amplitude time = {1e3 / damped[0]:.2f} ms")
print(f"late time used = {1e3 * t_late:.1f} ms")
print(f"late number, empty start = {late_empty.sum():.4f}")
print(f"late number, full start = {late_full.sum():.4f}")
print(f"late number, one atom at site 1 = {late_single:.4f}")
print(f"late densities, empty start: {show(late_empty)}")
print(f"late densities, full start: {show(late_full)}")
print(f"oscillation period of n_1 = {1e3 * period:.3f} ms")
print(f"late n_1 at 0, 0.2, 0.5 period: {show(oscillation)}")
print("NEGLECTED EFFECTS")
print(f"atomic mass = {mass:.4e} kg, spacing = {spacing * 1e9:.0f} nm")
print(f"tilt = {tilt * 1e3:.1f} mrad, offset/h per site = {force / (2 * np.pi):.4f} Hz")
print(f"tilt: odd-mode amplitude rates (1/s): {show(tilt_rates, 5)}")
print(f"tilt: shortest occupation lifetime = {1 / (2 * tilt_rates.max()):.2f} s")
print(f"doubling tilt multiplies rates by: {show(double / tilt_rates, 3)}")
print(f"spill onto each neighbour = {100 * spill:.1f} percent")
print(f"spill: odd-mode amplitude rates (1/s): {show(spill_rates, 4)}")
print(f"spill: first-order rates (1/s): {show(first_order, 4)}")
print(f"spill: shortest occupation lifetime = {1 / (2 * spill_rates.max()):.3f} s")
print(f"recoil energy/h = {recoil_hz:.1f} Hz, lattice depth = {depth:.3f} recoils")
print(f"next-neighbour tunnelling/h = {hop2_hz:.3f} Hz")
print(f"band width 4J/h = {4 * hop_hz:.1f} Hz, gap to next band/h = {gap_hz:.0f} Hz")
print("all good")
```

Running it gives:

```
FIVE-SITE MANY-BODY TEST (J = hbar = 1)
gain, loss, on-site energy: 0.5, 1.1, 0.3
eigenvalues on imaginary axis: 16
zero eigenvalues, on-site energy 0.3: 4
zero eigenvalues, on-site energy 0: 6
zero eigenvalues with interaction 0.8: 2
WORKED EXAMPLE
sites L = 7, central site m = 4
J/h = 100.0 Hz, J = 6.6261e-32 J, J/hbar = 628.32 1/s
gain = 200.0 1/s, loss = 600.0 1/s, sum = 800.0 1/s
filling f = 0.2500
undamped modes: 3, damped modes: 4
odd-mode energies/h (Hz): -141.42, 0.00, 141.42
damped amplitude rates (1/s): 96.23, 96.23, 103.77, 103.77
sum of amplitude rates = 400.00 1/s
weak-damping estimate gamma/(L+1) = 100.00 1/s
slowest damped amplitude time = 10.39 ms
late time used = 318.2 ms
late number, empty start = 1.0000
late number, full start = 4.0000
late number, one atom at site 1 = 1.5000
late densities, empty start: 0.1250, 0.1250, 0.1250, 0.2500, 0.1250, 0.1250, 0.1250
late densities, full start: 0.6250, 0.6250, 0.6250, 0.2500, 0.6250, 0.6250, 0.6250
oscillation period of n_1 = 7.071 ms
late n_1 at 0, 0.2, 0.5 period: 0.3750, 0.2321, 0.1250
NEGLECTED EFFECTS
atomic mass = 6.6355e-26 kg, spacing = 532 nm
tilt = 1.0 mrad, offset/h per site = 0.5225 Hz
tilt: odd-mode amplitude rates (1/s): 0.04367, 0.08732, 0.08732
tilt: shortest occupation lifetime = 5.73 s
doubling tilt multiplies rates by: 3.999, 3.997, 3.997
spill onto each neighbour = 1.0 percent
spill: odd-mode amplitude rates (1/s): 1.0000, 1.0000, 2.0000
spill: first-order rates (1/s): 1.0000, 1.0000, 2.0000
spill: shortest occupation lifetime = 0.250 s
recoil energy/h = 4410.3 Hz, lattice depth = 9.281 recoils
next-neighbour tunnelling/h = -1.439 Hz
band width 4J/h = 400.0 Hz, gap to next band/h = 18931 Hz
all good
```
